# Level shift from displacing an abrupt heterointerface between materials of different mass

## Result and conventions

An abrupt wall at $z=a$ separates material 1 on the left, with mass $m_1$ and band edge $V_1$, from material 2 on the right, with $m_2$ and $V_2$. For a bound, nondegenerate level with real normalized envelope $\psi$, the first-order response to moving the wall is

$$\boxed{\frac{dE}{da}=(V_1-V_2)\,\psi(a)^2+\frac{\hbar^2}{2}(m_2-m_1)\,u(a)^2,\qquad u=\frac{\psi'}{m}}$$

A displacement $\delta>0$ moves the wall to the right and enlarges material 1. All other walls, and any smooth potential such as that of an applied field, stay fixed.

The model is a one-band envelope equation,

$$-\frac{\hbar^2}{2}\frac{d}{dz}\left(\frac1m\frac{d\psi}{dz}\right)+V\psi=E\psi .$$

This operator ordering is an assumption, and it fixes the matching rules. Written with $u$, the equation is a first-order pair:

$$\psi'=mu,\qquad u'=\frac{2}{\hbar^2}(V-E)\psi. \tag{1}$$

Both right-hand sides are bounded at the wall, so their integrals over a vanishing interval around $a$ vanish. Hence $\psi$ and $u$ are continuous. The derivative itself jumps when the masses differ:

$$\psi'(a^-)=m_1u(a),\qquad \psi'(a^+)=m_2u(a). \tag{2}$$

## Stage 1: equal masses

Let $m_1=m_2=m$. Moving the wall by $\delta>0$ changes the potential from $V_2$ to $V_1$ in the slab $a<z<a+\delta$ and nowhere else. The perturbation is finite, its region is thin, and $\psi$ is continuous, so ordinary first-order perturbation theory gives

$$\delta E\simeq\int_a^{a+\delta}(V_1-V_2)\psi^2dz\simeq\delta\,(V_1-V_2)\psi(a)^2 .$$

**Limit: a hard wall.** Put $V_1=0$ and $V_2=V_0\to\infty$. In the barrier $\psi\propto e^{-\kappa z}$ with $\kappa^2=2m(V_0-E)/\hbar^2$, so $\psi(a)=-\psi'(a)/\kappa$ and

$$\frac{dE}{da}=-\frac{V_0}{\kappa^2}\psi'(a)^2=-\frac{\hbar^2}{2m}\frac{V_0}{V_0-E}\psi'(a)^2\to-\frac{\hbar^2}{2m}\psi'(a)^2 .$$

A box of width $L$ has $\psi=\sqrt{2/L}\,\sin kz$, so $\psi'(L)^2=2k^2/L$. The formula gives $-\hbar^2k^2/(mL)=-2E/L$, which is the derivative of $E\propto L^{-2}$. The vanishing amplitude at the wall is compensated by the diverging offset.

## Stage 2: different masses

### Why the ordinary expression is ambiguous

With unequal masses, the same procedure would add the kinetic term

$$\int_a^{a+\delta}\frac{\hbar^2}{2}\left(\frac1{m_1}-\frac1{m_2}\right)\psi'^2dz .$$

For $\delta>0$ the slab originally belonged to material 2, where $\psi'=m_2u$. Since $1/m_1-1/m_2=(m_2-m_1)/(m_1m_2)$, the integrand becomes

$$\frac{\hbar^2}{2}(m_2-m_1)\frac{m_2}{m_1}u^2 .$$

For $\delta<0$ the slab belonged to material 1, where $\psi'=m_1u$, and the factor $m_2/m_1$ is replaced by $m_1/m_2$. The two directions would give different derivatives.

The fault lies in using the unperturbed slope. Once the slab changes material, the slope inside it changes by a finite factor, however thin the slab is. This change of the wavefunction contributes to the energy at first order in $\delta$.

### An identity for finite displacement

Let $\psi,u,E$ belong to the wall at $a$. Let $\varphi,w,E_\delta$ belong to the wall at $a+\delta$, with mass profile $m_\delta$, potential $V_\delta$ and $w=\varphi'/m_\delta$. The two equations are

$$-\frac{\hbar^2}{2}u'+V\psi=E\psi,\qquad -\frac{\hbar^2}{2}w'+V_\delta\varphi=E_\delta\varphi .$$

Multiply the second by $\psi$ and the first by $\varphi$, and subtract:

$$(E_\delta-E)\psi\varphi=-\frac{\hbar^2}{2}(\psi w'-\varphi u')+(V_\delta-V)\psi\varphi .$$

The product rule gives

$$\psi w'-\varphi u'=(\psi w-\varphi u)'-\psi'w+\varphi'u .$$

Integrate over all $z$. The function $\psi w-\varphi u$ is continuous at both wall positions and vanishes far away, so its derivative integrates to zero. In the remaining terms put $\psi'=mu$ and $\varphi'=m_\delta w$:

$$(E_\delta-E)\int\psi\varphi\,dz=\int\left[(V_\delta-V)\psi\varphi+\frac{\hbar^2}{2}(m-m_\delta)uw\right]dz .$$

The integrand on the right vanishes outside the slab. For $\delta>0$ the slab has $m=m_2$, $m_\delta=m_1$, $V=V_2$ and $V_\delta=V_1$, so

$$(E_\delta-E)\int\psi\varphi\,dz=\int_a^{a+\delta}\left[(V_1-V_2)\psi\varphi+\frac{\hbar^2}{2}(m_2-m_1)uw\right]dz. \tag{3}$$

No expansion in $\delta$ has been made. The mass difference, rather than the difference of inverse masses, appears because each slope was expressed through its own continuous quantity.

### First order, in both directions

The coefficients in (1) are bounded and change only in a slab of width $|\delta|$. An isolated bound level and its functions therefore vary continuously: $\varphi\to\psi$, $w\to u$, and the overlap tends to 1. Dividing (3) by $\delta$ and letting $\delta\to0^+$ gives the boxed result.

For $\delta=-\varepsilon<0$ the slab is $a-\varepsilon<z<a$ and the materials exchange roles. Its contribution is

$$\int_{a-\varepsilon}^{a}\left[(V_2-V_1)\psi\varphi+\frac{\hbar^2}{2}(m_1-m_2)uw\right]dz .$$

To first order this is $-\varepsilon$ times the boxed expression. Division by $\delta=-\varepsilon$ gives the same derivative.

**Limit: a small mass difference.** To first order in $m_2-m_1$, the two slopes in (2) may be identified, and

$$\frac{\hbar^2}{2}(m_2-m_1)u^2\simeq\frac{\hbar^2}{2}\left(\frac1{m_1}-\frac1{m_2}\right)\psi'^2 .$$

The ordinary expression is recovered. If also $V_1=V_2$ and $m_1<m_2$, enlarging the lighter material raises the level whenever $u(a)\ne0$, as its larger kinetic energy requires.

**Limit: a hard wall with its own mass.** Keep $m_2$ fixed and let $V_2=V_0\to\infty$ with $V_1=0$. Now $\psi'(a^+)=-\kappa\psi(a)$ means $\psi(a)=-m_2u(a)/\kappa$, with $\kappa^2=2m_2(V_0-E)/\hbar^2$. The potential term tends to

$$-V_0\psi(a)^2=-\frac{V_0m_2^2u^2}{\kappa^2}\to-\frac{\hbar^2}{2}m_2u^2 .$$

Adding the kinetic term gives

$$\frac{dE}{da}\to-\frac{\hbar^2}{2}m_1u^2=-\frac{\hbar^2}{2m_1}\psi'(a^-)^2 .$$

The barrier mass drops out, as it must when nothing penetrates. The potential term alone would be too large by $m_2/m_1$. For masses 0.043 and 0.075 (in units of the free-electron mass $m_0$), a 5 nm well and a barrier of $10^6$ eV, the computed ratio of potential term to true slope is 1.7442, equal to the mass ratio at the printed precision.

## Stage 3: a graded wall

Suppose the mass and band-edge profiles are smooth functions of $z-a$. Since $\psi$ is a normalized eigenstate, its own variation does not contribute to $dE/da$; the explicit change of the Hamiltonian does. With $\partial(1/m)/\partial a=m'/m^2$ and $\partial V/\partial a=-V'_{\rm w}$, where $V_{\rm w}$ is the moving band-edge profile,

$$\frac{dE}{da}=\int\left[\frac{\hbar^2}{2}\frac{m'}{m^2}\psi'^2-V'_{\rm w}\psi^2\right]dz
=\int\left[\frac{\hbar^2}{2}m'u^2-V'_{\rm w}\psi^2\right]dz .$$

As the grading narrows, $u$ and $\psi$ become constant across it. The integrals of $m'$ and $V'_{\rm w}$ are $m_2-m_1$ and $V_2-V_1$, whatever the shape of the profile, and the boxed result returns.

## Stage 4: a flat well in closed form

Define in each material

$$\Pi_i=(E-V_i)\psi^2+\frac{\hbar^2}{2}m_iu^2 .$$

The boxed result is then $dE/da=\Pi_2(a)-\Pi_1(a)$. In a uniform layer without a field, (1) gives

$$\Pi_i'=2(E-V_i)\psi\psi'+\hbar^2m_iuu'
=2(E-V_i)\psi\psi'+2(V_i-E)\psi\psi'=0 .$$

Thus $\Pi_i$ is constant through the layer and acts as a pressure on its wall.

Take a well $0<z<L$ with $V_1=0$ and equal, thick barriers of height $V_0$. In the barrier $\Pi_2=0$, because every term decays at large distance. In the well the ground state is $\psi=A\cos[k(z-L/2)]$. At its centre $u=0$, so $\Pi_1=EA^2$. Moving one wall outward therefore gives

$$\frac{dE}{dL}=-EA^2=-\left[E+\frac{m_1}{m_2}(V_0-E)\right]\psi(a)^2. \tag{4}$$

The second form evaluates $\Pi_1$ at the wall, where $u=-\kappa\psi/m_2$ and $\hbar^2\kappa^2/2m_2=V_0-E$.

**Check from the level condition.** Continuity gives, with $\theta=kL/2$,

$$\tan\theta=r,\qquad r=\frac{m_1\kappa}{m_2k},\qquad \kappa^2=\frac{2m_2V_0}{\hbar^2}-\frac{m_2}{m_1}k^2 .$$

The last relation yields $d\kappa=-(m_2/m_1)(k/\kappa)\,dk$. Differentiate $\theta=\arctan r$, using $1/(1+r^2)=\cos^2\theta$:

$$\frac{k\,dL+L\,dk}{2}=\cos^2\theta\;r\left(\frac{d\kappa}{\kappa}-\frac{dk}{k}\right)
=-\left[\frac{\cos^2\theta}{\kappa}+\frac{\sin kL}{2k}\right]dk .$$

Here $r(m_2/m_1)k/\kappa^2=1/\kappa$ and $\cos^2\theta\tan\theta=\tfrac12\sin kL$ were used. Normalization requires

$$\frac1{A^2}=\frac L2+\frac{\sin kL}{2k}+\frac{\cos^2\theta}{\kappa},$$

so $dk/dL=-kA^2/2$. Finally $dE/dL=(\hbar^2k/m_1)\,dk/dL=-EA^2$, in agreement with (4).

## Stage 5: fields and in-plane motion

For in-plane wavevector $q$ and isotropic masses, each material gains the energy $\hbar^2q^2/2m_i$. The derivation is unchanged with $V_i\to V_i+\hbar^2q^2/2m_i$, so the potential jump becomes

$$V_1-V_2+\frac{\hbar^2q^2}{2}\left(\frac1{m_1}-\frac1{m_2}\right).$$

A fixed smooth potential cancels in $V_\delta-V$ and acts through $\psi$ and $u$.

The general formula was tested on an 8 nm well of mass $0.043m_0$. The left barrier had mass $0.075m_0$ and offset 0.5 eV, and the right one $0.15m_0$ and 0.4 eV; $q^2$ was 0.04 nm$^{-2}$ and the potential fell by 3 meV/nm. Each wall was moved separately and the two lowest levels were differentiated numerically. The second level, at 264 meV, lay below the lowest barrier edge, 350 meV at the far end of the 12 nm thick right barrier, so both were bound. The largest relative disagreement was $4.5\times10^{-10}$.

**Limit: moving the whole well.** In a potential $-fz$, translating both walls by $\delta$ changes a well-confined level by $-f\delta$. The two wall derivatives must therefore add to $-f$, a condition used below.

## Worked example: a 5 nm channel

The parameters are rough values typical of an InGaAs channel between InAlAs barriers: $m_1=0.043m_0$, $m_2=0.075m_0$, $V_1=0$ and $V_2=0.5$ eV. The right wall moves. The barriers are 12 nm thick.

The ground level is $E_1=121.9$ meV, with $\psi(a)^2=0.085476$ nm$^{-1}$ and $\kappa=0.86271$ nm$^{-1}$. With masses in units of $m_0$,

$$u(a)^2=\frac{\kappa^2\psi(a)^2}{m_2^2}=\frac{0.86271^2\times0.085476}{0.075^2}=11.31\ \mathrm{nm^{-3}} .$$

Using $\hbar^2/m_0=0.0762$ eV nm², the two terms are

$$-500\times0.085476=-42.74\ \mathrm{meV/nm},$$

$$\frac{76.2}{2}\times(0.075-0.043)\times11.31=+13.79\ \mathrm{meV/nm}.$$

Their sum is $dE/da=-28.95$ meV/nm. Numerical differentiation of the level condition gives the same value.

The one-sided expressions multiply 13.79 by $0.043/0.075$ or by its inverse. They give $-34.83$ and $-18.69$ meV/nm, respectively 20% too large and 35% too small in magnitude.

### Finite displacement

For an outward displacement of 0.3 nm, first order predicts $-8.68$ meV, while the full shift is $-8.24$ meV. Identity (3), evaluated with the two separate wavefunctions, also gives $-8.24$ meV. For an inward displacement the full shift is $+9.17$ meV against $+8.68$ meV at first order. The linear result is thus in error by about 5% of the full shift in either direction.

Equal outward and inward displacements do not cancel: their mean shift is $(9.17-8.24)/2\simeq0.46$ meV. This is a contribution beyond first order.

### Use for roughness scattering

Let the wall position vary as $a+\Delta(x,y)$, slowly on the scales of the well width and the inverse in-plane wavevector. The electron then sees a local level, and the first-order scattering potential within one subband is

$$U(x,y)=\frac{dE}{da}\,\Delta(x,y).$$

In the Born approximation the rate contains $|U|^2$. At fixed roughness spectrum, screening and density of states it scales as $(dE/da)^2$. Omitting the kinetic term here would multiply the rate by $(42.74/28.95)^2=2.18$.

At a sheet density of $10^{12}$ cm$^{-2}$, with spin degeneracy alone, the Fermi wavevector is $\sqrt{2\pi\times0.01}\simeq0.25$ nm$^{-1}$, whose inverse is 4 nm. Roughness varying over only a few nanometres does not meet the slow-variation condition, since it scatters through large angles. The in-plane gradient of the envelope is continuous across the wall, so for scattering from $\mathbf k$ to $\mathbf k'$ the in-plane term of Stage 5 carries $\mathbf k\cdot\mathbf k'$ in place of $q^2$, and the first-order element per unit displacement is $\left[V_1-V_2+\frac{\hbar^2}{2}\mathbf k\cdot\mathbf k'\left(\frac1{m_1}-\frac1{m_2}\right)\right]\psi(a)^2+\frac{\hbar^2}{2}(m_2-m_1)u(a)^2$. For equal masses this is $dE/da$ at any angle. For the masses here, at the Fermi wavevector, it runs from $-28.1$ meV/nm for forward scattering to $-32.2$ meV/nm for backscattering, about 30% in the rate. Transitions between subbands also need more than this diagonal result.

### The model beside a real channel

A displacement of 0.3 nm is roughly one monolayer. Real channels depart from the flat, parabolic, abrupt model in several ways; each change below is made separately, with the other settings held fixed.

- **Field.** Taking the mean channel field as $en_s/2\epsilon$, with relative permittivity 14, gives 0.065 MV/cm and a drop of 32.3 meV across the well. An outward displacement then changes the level by $-32.29$ meV/nm at the wall towards which the electrons are pushed, and by $-25.83$ meV/nm at the other. These are changes of about 12% and 11% in magnitude, respectively. As derivatives along $+z$ they add to $-32.29+25.83=-6.46$ meV/nm, which equals $-f=-32.31/5$ meV/nm, as translation requires. The uniform field is itself an approximation: if the field instead rises from zero to twice this mean across the electron charge, both slopes grow in magnitude by about 2%, with that field profile held fixed as the wall moves.
- **Nonparabolicity.** With $m_i(E)=m_i[1+(E-V_i)/E_{g,i}]$ and rough gaps of 0.74 and 1.45 eV, direct differentiation of the self-consistent level gives $-29.5$ meV/nm, a change of about 2%.
- **In-plane motion.** At the zero-temperature Fermi wavevector, the parabolic in-plane energy is 55.7 meV in the well material and less in the heavier barrier. The slope there is $-28.1$ meV/nm, 3% smaller in magnitude; this is the forward-scattering value, while the backscattering element, $-32.2$ meV/nm, is 11% larger in magnitude than $-28.95$ meV/nm. The effective offset has fallen to $500-55.7(1-0.043/0.075)\simeq476$ meV, which lowers both the confinement energy and $A^2$ in (4).
- **Grading.** A linear grading of mass and band edge over 0.6 nm, centred on the wall, gives $-29.17$ meV/nm, a change of 0.7%. Over 0.1 nm the change is about 0.02%. These sizes depend on the profile: grading $1/m$ linearly instead of $m$ gives 1.3% and 0.1%.

The subband spacing is 336 meV in the parabolic model, against $k_BT=25.9$ meV at 300 K and a zero-temperature Fermi energy of about 53 meV above the subband edge (about 42 meV with the nonparabolic masses). The nonparabolic masses above lower the spacing to about 263 meV, which is still large on both scales, so the single-subband description is reasonable within this model. The barrier factor $e^{-2\kappa d}$ is $10^{-9}$ for $d=12$ nm, so the finite barrier thickness is unimportant here.

Of the effects sized, the field changes the slope of the level most; for scattering, the angle dependence of the in-plane term is of the same size. Charge rearrangement, strain changes and band mixing caused by the displaced wall are not included. A different operator ordering or an extra interface potential would change the matching conditions, and the derivation would have to restart from those. Bound levels of this one-dimensional equation are never degenerate, but two can lie close together, as in weakly coupled wells. The linear result then holds only while the energy changes and couplings caused by the displacement stay small against their spacing.

## Computed results

```
Well width: 5 nm
Well mass: 0.043 m0
Barrier mass: 0.075 m0
Band offset: 0.5 eV
Wall displacement: 0.3 nm
Barrier thickness: 12 nm
hbar^2/m0: 0.076200 eV nm^2
Ground level E1: 121.913 meV
Well wavenumber k: 0.37093 1/nm
Barrier decay constant kappa: 0.86271 1/nm
psi(a)^2: 0.085476 1/nm
u(a)^2, u=psi'/m with m in m0: 11.30976 1/nm^3
Potential term of dE/da: -42.738 meV/nm
Kinetic term of dE/da: 13.789 meV/nm
dE/da, formula: -28.9493 meV/nm
dE/da, differenced matching levels: -28.9493 meV/nm
dE/da with well-side psi': -34.833 meV/nm
dE/da with barrier-side psi': -18.688 meV/nm
Rate factor if kinetic term omitted: 2.179
General test, second level: 264.3 meV
General test, lowest barrier edge: 350.2 meV
Worst relative error, general wall test: 4.5e-10
First-order shift, outward: -8.685 meV
Full shift, outward: -8.243 meV
Shift from slab identity, outward: -8.243 meV
Full shift, inward: 9.170 meV
Hard-wall test barrier: 1.0e+06 eV
Hard-wall potential term / true slope: 1.7442
Mass ratio barrier/well: 1.7442
dE/da, wall graded over 0.1 nm: -28.956 meV/nm
dE/da, wall graded over 0.6 nm: -29.166 meV/nm
Well gap for nonparabolicity: 0.74 eV
Barrier gap for nonparabolicity: 1.45 eV
E1 with nonparabolic masses: 126.42 meV
dE/da with nonparabolic masses: -29.46 meV/nm
Sheet density: 1.0e+12 cm^-2
Relative permittivity: 14
Mean channel field: 0.0646 MV/cm
Potential drop across well: 32.31 meV
dE/da with field, wall electrons lean on: -32.29 meV/nm
-dE/da with field, opposite wall: -25.83 meV/nm
Fermi energy above E1, T=0, parabolic: 55.67 meV
dE/da at Fermi wavevector: -28.09 meV/nm
Temperature: 300 K
Thermal energy kT: 25.85 meV
Subband spacing E2-E1: 335.9 meV
Barrier tunnelling factor exp(-2 kappa d): 1.0e-09
```
